# Transparency density of a quantum well with heavy holes: test program

```python
"""Transparency density of a quantum well with one electron and one hole subband.

Result under test: N_tr = n_c * x, where exp(-x) + exp(-x/R) = 1, and
x -> W(R) (Lambert function, W exp(W) = R) when R is much greater than one.
  R    hole-to-electron in-plane mass ratio
  n_c  electron critical density, m_e kT / (pi hbar^2), spin included
  x    sheet density divided by n_c
  eta  quasi-Fermi level from its own subband edge, into the band, over kT
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, lambertw

KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
PER_CM2 = 1e14   # nm^-2 to cm^-2
PER_CM3 = 1e21   # nm^-3 to cm^-3


def lam(r):
    return float(lambertw(r).real)


def exact_root(r):
    return brentq(lambda x: np.exp(-x) + np.expm1(-x / r), 1e-9, 60,
                  xtol=1e-14, rtol=1e-14)


def refined(r):
    return lam(r - 0.5) / (1 - 0.5 / r)


def critical_density(mass, kt):
    return kt * mass / (2 * np.pi * KINETIC)


# Rough, round parameters of an InGaAs-type well
temperature = 300.0
mass_e, mass_h = 0.05, 0.50
width = 6.0
ratio = mass_h / mass_e
kt = const.k * temperature / const.e
n_c = critical_density(mass_e, kt)

# Test: sheet density from an explicit count of box states
side = 400.0
index = np.arange(-120, 121)
square = index[:, None]**2 + index[None, :]**2
for mass in (mass_e, 2 * mass_e):
    for eta in (-1.0, 1.5):
        energy = KINETIC / mass * (2 * np.pi / side)**2 * square
        counted = 2 * expit(eta - energy / kt).sum() / side**2
        formula = critical_density(mass, kt) * np.log1p(np.exp(eta))
        assert abs(counted / formula - 1) < 1e-7


# Test: transparency from numerically filled bands and the whole spectrum
def fill(x, weight):
    def excess(eta):
        return weight * quad(lambda e: expit(eta - e), 0, 60, limit=200)[0] - x
    return brentq(excess, -15, 15, xtol=1e-11)


pair_energy = np.linspace(0, 20, 2001)   # above the edge, in kT


def inversion(x, r, w):
    eta_e, eta_h = fill(x, 1.0), fill(x, r)
    return (expit(eta_e - w * r / (1 + r))
            + expit(eta_h - w / (1 + r)) - 1)


for r in (1.0, 3.0, 10.0, 100.0):
    found = brentq(lambda x: inversion(x, r, pair_energy).max(), 0.3, 8,
                   xtol=1e-9)
    assert abs(found - exact_root(r)) < 1e-6
    assert np.argmax(inversion(found, r, pair_energy)) == 0

# Test: width of the gain band above transparency
x_high = 2.5
band = brentq(lambda w: inversion(x_high, ratio, w), 0, 20)
separation = (np.log(np.expm1(x_high)) + np.log(np.expm1(x_high / ratio)))
assert separation > 0 and abs(band - separation) < 1e-6

# Test: two-sided bound, first correction, sensitivity
for r in np.logspace(0, 4, 41):
    assert lam(r) < exact_root(r) < refined(r)
for r in (100.0, 1000.0, 10000.0):
    w = lam(r)
    first = w**2 / (2 * r * (1 + w))
    assert abs((exact_root(r) - w) / first - 1) < w / r
step = 1e-3
slope = (np.log(exact_root(1000 * np.exp(step)))
         - np.log(exact_root(1000 * np.exp(-step)))) / (2 * step)
assert abs(slope - 1 / (1 + lam(1000.0))) < 1e-3


# Finite-well levels, equal mass in well and barrier
def well_levels(mass, depth):
    k_top = np.sqrt(mass * depth / KINETIC)
    levels = []
    n = 1
    while k_top * width > (n - 1) * np.pi:
        def phase(k):
            return k * width - n * np.pi + 2 * np.arcsin(min(1.0, k / k_top))
        k = brentq(phase, 0, k_top)
        levels.append(KINETIC * k**2 / mass)
        n += 1
    return np.array(levels)


def grid_levels(mass, depth, count):
    h = 0.05
    z = (np.arange(-800, 800) + 0.5) * h
    potential = np.where(abs(z) < width / 2, 0.0, depth)
    hop = KINETIC / mass / h**2
    return eigh_tridiagonal(potential + 2 * hop, -hop * np.ones(len(z) - 1),
                            eigvals_only=True, select='i',
                            select_range=(0, count - 1))


depth_e, depth_h = 0.30, 0.15
mass_hz, mass_lz, mass_l = 0.40, 0.06, 0.10
e_levels = well_levels(mass_e, depth_e)
h_levels = well_levels(mass_hz, depth_h)
l_levels = well_levels(mass_lz, depth_h)
for mass, depth, levels in ((mass_e, depth_e, e_levels),
                            (mass_hz, depth_h, h_levels),
                            (mass_lz, depth_h, l_levels)):
    numeric = grid_levels(mass, depth, len(levels))
    assert np.max(abs(numeric - levels)) < 5e-4   # grid error, eV

# Transparency with effects that the simple model leaves out
u = np.linspace(0, 60, 12001)   # hbar^2 k^2 / (2 m_e kT)


def transparency(bend=0.0, e_steps=(0.0,), h_steps=((0.0, 1.0),), line=0.0):
    """bend: nonparabolicity times kT; steps and line width in kT."""
    e_energy = 2 * u / (1 + np.sqrt(1 + 4 * bend * u))

    def electrons(eta):
        return sum(simpson(expit(eta - s - e_energy), x=u) for s in e_steps)

    def holes(eta):
        return ratio * sum(g * np.log1p(np.exp(eta - s)) for s, g in h_steps)

    def gain(eta_e):
        x = electrons(eta_e)
        eta_h = brentq(lambda eta: holes(eta) - x, -40, 40)
        if line == 0:
            return expit(eta_e) + expit(eta_h) - 1
        inverted = expit(eta_e - e_energy) + expit(eta_h - u / ratio) - 1
        return simpson(inverted / np.cosh((e_energy + u / ratio) / line), x=u)

    return electrons(brentq(gain, -5, 12))


x_exact = exact_root(ratio)
assert abs(transparency() - x_exact) < 1e-6

bend_ev = 1.0
lifetime_ps = 0.1
line_ev = const.hbar / (lifetime_ps * 1e-12) / const.e
e_steps = tuple((e_levels - e_levels[0]) / kt)
h_steps = tuple(((v - h_levels[0]) / kt, 1.0) for v in h_levels)
h_steps += tuple(((v - h_levels[0]) / kt, mass_l / mass_h) for v in l_levels)
x_sub = transparency(e_steps=e_steps, h_steps=h_steps)
x_bend = transparency(bend=bend_ev * kt)
x_line = transparency(line=line_ev / kt)
x_all = transparency(bend_ev * kt, e_steps, h_steps, line_ev / kt)

w = lam(ratio)
eta_e = np.log(np.expm1(x_exact))
eta_h = np.log(np.expm1(x_exact / ratio))
assert abs(eta_e + eta_h) < 1e-10

# Carriers spilled into the barrier material, nondegenerate estimate
barrier = 10.0


def spilled(mass, gap_to_barrier, eta):
    bulk = 2 * (kt * mass / (4 * np.pi * KINETIC))**1.5
    return bulk * barrier * np.exp(eta - gap_to_barrier / kt)


spill_e = spilled(mass_e, depth_e - e_levels[0], eta_e)
spill_h = spilled(mass_h, depth_h - h_levels[0], eta_h)


def percent(x):
    return 100 * (x / x_exact - 1)


print(f"temperature: {temperature:.0f} K, kT = {1e3*kt:.2f} meV")
print(f"in-plane masses: electron {mass_e:.2f}, hole {mass_h:.2f} m0")
print(f"mass ratio R: {ratio:.1f}; well width: {width:.1f} nm")
print(f"critical density n_c: {n_c*PER_CM2:.3e} cm^-2")
print(f"W(R): {w:.4f}")
print(f"first correction to W: {w**2/(2*ratio*(1+w)):.4f}")
print(f"W plus first correction: {w + w**2/(2*ratio*(1+w)):.4f}")
print(f"exact root x: {x_exact:.4f}")
print(f"upper bound on x: {refined(ratio):.4f}")
print(f"W(R) relative to exact root: {percent(w):.2f} %")
print(f"N_tr from W(R): {w*n_c*PER_CM2:.3e} cm^-2")
print(f"N_tr exact equation: {x_exact*n_c*PER_CM2:.3e} cm^-2")
print(f"N_tr exact / width: {x_exact*n_c/width*PER_CM3:.3e} cm^-3")
print(f"edge occupation, electrons: {-np.expm1(-x_exact):.4f}")
print(f"edge occupation, holes: {-np.expm1(-x_exact/ratio):.4f}")
print(f"W/R, estimate of hole occupation: {w/ratio:.4f}")
print(f"eta_e: {eta_e:.3f}, eta_h: {eta_h:.3f} (units of kT)")
print(f"electron quasi-Fermi level: {1e3*kt*eta_e:.1f} meV above edge")
print(f"exponent 1/(1+W), hole mass: {1/(1+w):.3f}")
print(f"exponent W/(1+W), electron mass: {w/(1+w):.3f}")
kt_hot = const.k * 350 / const.e
hot = x_exact * critical_density(mass_e, kt_hot)
print(f"N_tr exact equation at 350 K: {hot*PER_CM2:.3e} cm^-2")
print("table: R, W(R), exact x, error of W in %")
for r in (1, 2, 3, 5, 10, 20, 100, 1000):
    x_r = exact_root(r)
    print(f"  {r:5d} {lam(r):.4f} {x_r:.4f} {100*(lam(r)/x_r-1):.3f}")
print(f"gain band at x = {x_high}: {1e3*kt*band:.1f} meV wide")
print("neglected effects, change from exact one-subband N_tr:")
print(f"barrier heights: electron {depth_e:.2f}, hole {depth_h:.2f} eV")
print(f"heavy-hole mass along growth: {mass_hz:.2f} m0")
print(f"light hole: growth {mass_lz:.2f}, in-plane {mass_l:.2f} m0")
print("electron levels (meV):", np.round(1e3 * e_levels, 1))
print("heavy-hole levels (meV):", np.round(1e3 * h_levels, 1))
print("light-hole levels (meV):", np.round(1e3 * l_levels, 1))
print(f"higher subbands, parabolic and uncoupled: {percent(x_sub):+.1f} %")
print(f"nonparabolicity {bend_ev:.1f} /eV: {percent(x_bend):+.1f} %")
print(f"line: lifetime {lifetime_ps:.1f} ps, hbar/tau {1e3*line_ev:.2f} meV")
print(f"broadening, at edge photon: {percent(x_line):+.1f} %")
print(f"all three together: {percent(x_all):+.1f} %")
print(f"N_tr, all three: {x_all*n_c*PER_CM2:.3e} cm^-2")
print(f"barrier thickness per well: {barrier:.0f} nm")
print(f"unbound electrons in barrier / N_tr: {100*spill_e/(x_exact*n_c):.2f} %")
print(f"unbound holes in barrier / N_tr: {100*spill_h/(x_exact*n_c):.2f} %")
print(f"lighter hole, R = 3, same m_e: {percent(exact_root(3)):+.1f} %")
print("no test failed")
```

Output:

```
temperature: 300 K, kT = 25.85 meV
in-plane masses: electron 0.05, hole 0.50 m0
mass ratio R: 10.0; well width: 6.0 nm
critical density n_c: 5.400e+11 cm^-2
W(R): 1.7455
first correction to W: 0.0555
W plus first correction: 1.8010
exact root x: 1.8023
upper bound on x: 1.8032
W(R) relative to exact root: -3.15 %
N_tr from W(R): 9.425e+11 cm^-2
N_tr exact equation: 9.732e+11 cm^-2
N_tr exact / width: 1.622e+18 cm^-3
edge occupation, electrons: 0.8351
edge occupation, holes: 0.1649
W/R, estimate of hole occupation: 0.1746
eta_e: 1.622, eta_h: -1.622 (units of kT)
electron quasi-Fermi level: 41.9 meV above edge
exponent 1/(1+W), hole mass: 0.364
exponent W/(1+W), electron mass: 0.636
N_tr exact equation at 350 K: 1.135e+12 cm^-2
table: R, W(R), exact x, error of W in %
      1 0.5671 0.6931 -18.179
      2 0.8526 0.9624 -11.411
      3 1.0499 1.1467 -8.444
      5 1.3267 1.4060 -5.638
     10 1.7455 1.8023 -3.149
     20 2.2050 2.2433 -1.708
    100 3.3856 3.3987 -0.385
   1000 5.2496 5.2518 -0.042
gain band at x = 2.5: 29.9 meV wide
neglected effects, change from exact one-subband N_tr:
barrier heights: electron 0.30, hole 0.15 eV
heavy-hole mass along growth: 0.40 m0
light hole: growth 0.06, in-plane 0.10 m0
electron levels (meV): [ 85.8 281.3]
heavy-hole levels (meV): [ 16.2  62.9 130.5]
light-hole levels (meV): [57.5]
higher subbands, parabolic and uncoupled: +7.2 %
nonparabolicity 1.0 /eV: +5.1 %
line: lifetime 0.1 ps, hbar/tau 6.58 meV
broadening, at edge photon: +10.0 %
all three together: +24.6 %
N_tr, all three: 1.212e+12 cm^-2
barrier thickness per well: 10 nm
unbound electrons in barrier / N_tr: 0.04 %
unbound holes in barrier / N_tr: 1.02 %
lighter hole, R = 3, same m_e: -36.4 %
no test failed
```
